\section*{Phase-coherence length from the low-field curvature of weak localization}

\section*{Question}

I am analysing the low-temperature magnetoconductivity of an n-channel InP inversion layer in a small perpendicular field. Close to $B=0$ the sheet conductivity rises as a parabola,
\[
\Delta\sigma(B)=\sigma(B)-\sigma(0)\simeq C B^2,\qquad C=0.010\ \mu\mathrm{S/mT^2},
\]
and I want the phase-coherence length $L$. I neglect spin-orbit scattering and set the valley prefactor to one, so the Hikami-Larkin-Nagaoka (HLN) formula reads
\[
\Delta\sigma=\frac{e^2}{2\pi^2\hbar}\left[\psi\!\left(\tfrac12+\frac{B_\varphi}{B}\right)-\ln\frac{B_\varphi}{B}\right],\qquad B_\varphi=\frac{\hbar}{4eL^2},
\]
with $\psi$ the digamma function. Both terms diverge as $B\to0$. I used $\psi(z)\simeq\ln z-1/(2z)$ with $z=\tfrac12+x$, $x=B_\varphi/B$. The linear terms cancelled and I was left with $1/(8x^2)$, which gives $L\approx115$ nm. A numerical evaluation of the formula with that $L$ does not reproduce my parabola. What is wrong with the expansion, and up to what field may I use the quadratic law?

\section*{Answer}

Your expansion stops one term too early. The next term of the large-$z$ series is $-1/(12z^2)$, which is of the same order in $1/x$ as what you kept:
\begin{align*}
\ln\!\left(x+\tfrac12\right)-\ln x&=\frac1{2x}-\frac1{8x^2}+\dots,\\
-\frac{1}{2(x+\frac12)}&=-\frac1{2x}+\frac1{4x^2}+\dots,\\
-\frac1{12(x+\frac12)^2}&=-\frac1{12x^2}+\dots
\end{align*}
The $1/x$ terms cancel, and the $1/x^2$ terms add up to $-\frac18+\frac14-\frac1{12}=\frac1{24}$, not $\frac18$. The derivation below does not rely on a remembered series, and it also answers your second question, because it bounds the error at every field.

\subsection*{Where the digamma function comes from}

The assumptions are a two-dimensional, spin-degenerate layer with diffusive motion, no spin-orbit or magnetic-impurity scattering, and $L=\sqrt{D\tau_\varphi}$ much longer than the mean free path $l$. Here $D$ is the diffusion constant and $\tau_\varphi$ the dephasing time. I take $e>0$ and use SI units. I also take from diffusion theory, without rederiving its prefactor, the weak-localization correction
\[
\delta\sigma=-\frac{2e^2}{\pi\hbar}\,\frac1A\,\mathrm{Tr}\,\frac{1}{q^2+L^{-2}},
\]
where $A$ is the area. It is negative because a closed path and its time reverse interfere constructively at the starting point, which makes return more likely.

The pair of time-reversed paths responds to the field like a particle of charge $2e$. The components of its wave vector then have a commutator of magnitude $2eB/\hbar$, so $q^2$ is an oscillator problem with levels
\[
q^2=\frac{2eB}{\hbar}(2n+1)=\frac{4eB}{\hbar}\left(n+\tfrac12\right),
\]
each holding one state per flux quantum $h/2e$, that is $2eB/h$ states per area. With $x=B_\varphi/B=\hbar/(4eBL^2)$, level $n$ contributes to $\mathrm{Tr}/A$
\[
\frac{2eB}{2\pi\hbar}\;\frac{\hbar}{4eB}\;\frac{1}{n+\frac12+x}=\frac{1}{4\pi}\,\frac1{n+\frac12+x}.
\]
At zero field the trace is $\int d^2q/(2\pi)^2=(4\pi)^{-1}\int d(q^2)$. Put $q^2=(4eB/\hbar)s$ and cut the $s$ axis into unit cells. The cell from $n$ to $n+1$ contributes
\[
\frac1{4\pi}\int_n^{n+1}\frac{ds}{s+x}.
\]
The prefactors combine into $(2e^2/\pi\hbar)/(4\pi)=e^2/(2\pi^2\hbar)\equiv G_0$. Subtracting the zero-field correction gives
\[
\Delta\sigma=G_0F(x),\qquad
F(x)=\sum_{n=0}^{\infty}\left[\int_n^{n+1}\frac{ds}{s+x}-\frac{1}{n+\frac12+x}\right].
\]
So $F$ is the error of the midpoint rule for $1/(s+x)$. This function is convex, its average over a cell exceeds its midpoint value, and every term is positive. That is the positive magnetoconductivity: the field removes part of a negative correction.

To recover your formula, sum the first $N$ terms with $\psi(z+1)=\psi(z)+1/z$:
\[
\ln\frac{N+x}{x}-\psi\!\left(N+\tfrac12+x\right)+\psi\!\left(\tfrac12+x\right)
\;\longrightarrow\;\psi\!\left(\tfrac12+x\right)-\ln x ,
\]
since $\psi(N+\frac12+x)-\ln(N+x)\to0$ for $N\to\infty$.

The level spacing and level density can be checked together on a square lattice. I diagonalized a lattice with $1/600$ and then $1/1200$ of a flux quantum $h/2e$ per plaquette, and extrapolated the trace difference to the continuum. At $x=0.5$, $1$ and $2$ it agrees with $F(x)$ to a relative $5\times10^{-6}$ or better.

\subsection*{The expansion}

Write $1/(s+x)=\int_0^\infty e^{-(s+x)t}\,dt$. Term $n$ of the sum becomes
\[
\int_0^\infty e^{-xt}e^{-nt}\left[\frac{1-e^{-t}}{t}-e^{-t/2}\right]dt .
\]
The bracket equals $e^{-t/2}\left[\sinh(t/2)/(t/2)-1\right]\ge0$, so sum and integral may be exchanged. The geometric series gives a factor $1/(1-e^{-t})$, and
\[
F(x)=\int_0^\infty e^{-xt}K(t)\,dt,\qquad
K(t)=\frac1t-\frac{1}{2\sinh(t/2)} .
\]
The divergence that troubled you has gone: the two $1/t$ singularities cancel inside $K$. At low field $x$ is large, the exponential confines the integral to small $t$, and we need $K$ there. With $u=t/2$,
\[
K=\frac1t\left(1-\frac{u}{\sinh u}\right),\qquad \frac{\sinh u}{u}=1+\frac{u^2}{6}+\frac{u^4}{120}+\dots
\]
The reciprocal of the last series is
\[
\frac{u}{\sinh u}=1-\frac{u^2}6+\left(\frac1{36}-\frac1{120}\right)u^4-\dots=1-\frac{u^2}{6}+\frac{7u^4}{360}-\dots
\]
Setting $u^2=t^2/4$ and $u^4=t^4/16$,
\[
K(t)=\frac{t}{24}-\frac{7t^3}{5760}+\dots
\]
Finally $\int_0^\infty t^m e^{-xt}dt=m!/x^{m+1}$ yields
\[
F(x)=\frac{1}{24x^2}-\frac{7\cdot 3!}{5760\,x^4}+\dots=\frac1{24x^2}-\frac{7}{960x^4}+\dots
\]
The ratio of the two coefficients is $(7/960)\cdot24=7/40$, so
\[
\Delta\sigma=\frac{G_0}{24}\left(\frac{B}{B_\varphi}\right)^2\left[1-\frac7{40}\left(\frac B{B_\varphi}\right)^2+\dots\right].
\]
This series is asymptotic. The expansion of $u/\sinh u$ converges for $|u|<\pi$, while the integral runs to infinity, and the factors $m!$ eventually outgrow the decreasing coefficients of $K$. Adding many terms therefore does not help at $B\sim B_\varphi$.

\subsection*{A bound that holds at every field}

The first two terms nevertheless enclose the full function:
\[
\frac1{24x^2}-\frac7{960x^4}<F(x)<\frac1{24x^2}\qquad(x>0).
\]
For the upper bound, consider $\sinh u\,(1-u^2/6)$ with $u>0$. For odd $m$ the coefficient of $u^m/m!$ is $1-m(m-1)/6$. It equals $1$ for $m=1$, vanishes for $m=3$ and is negative for $m\ge5$. The product is therefore smaller than $u$, which means $1-u/\sinh u<u^2/6$ and $K<t/24$.

For the lower bound, consider $\sinh u\,(1-u^2/6+7u^4/360)$, whose coefficient of $u^m/m!$ is
\[
1+m(m-1)\left[\frac{7(m-2)(m-3)}{360}-\frac16\right].
\]
This is $1$ for $m=1$ and zero for $m=3$ and $m=5$. For $m\ge7$ the bracket is at least $7\cdot20/360-1/6>0$. The product exceeds $u$, so $K>t/24-7t^3/5760$. Integrating both inequalities with the positive weight $e^{-xt}$ gives the result.

In practice, the parabola overestimates $\Delta\sigma$, by less than a fraction $\frac7{40}(B/B_\varphi)^2$ of the parabola's own value.

\subsection*{From the coefficient to the length}

Insert $1/B_\varphi=4eL^2/\hbar$:
\[
C=\frac{G_0}{24B_\varphi^2}=\frac1{24}\,\frac{e^2}{2\pi^2\hbar}\,\frac{16e^2L^4}{\hbar^2}=\frac{e^4L^4}{3\pi^2\hbar^3},
\]
and therefore
\[
L=\left(\frac{3\pi^2\hbar^3C}{e^4}\right)^{1/4},
\]
or $L=(3\pi^2C)^{1/4}$ in Hartree atomic units. The power $L^4$ has a simple reading: the phase picked up by a loop is proportional to its area, the effect is even in $B$ and so starts with the phase squared, and the largest coherent loops have an area of order $L^2$.

For your data it is convenient to find $B_\varphi$ first. With $G_0=12.331\ \mu$S,
\[
B_\varphi=\sqrt{\frac{G_0}{24C}}=\sqrt{\frac{12.331}{24\times0.010}}\ \mathrm{mT}=7.17\ \mathrm{mT},
\]
\[
L=\sqrt{\frac{\hbar}{4eB_\varphi}}=\sqrt{\frac{6.582\times10^{-16}\ \mathrm{V\,s}}{4\times7.168\times10^{-3}\ \mathrm{T}}}=1.52\times10^{-7}\ \mathrm m .
\]
So $L\approx152$ nm, or about $2.9\times10^3$ bohr. Your coefficient $1/8$ is three times too large, which makes $L$ too small by the factor $3^{1/4}=1.32$ and explains your 115 nm.

The fourth root is forgiving: $\delta L/L\approx\delta C/(4C)$ for small errors. If $C$ is 10\% larger, $L$ rises to 155 nm. Make sure that $C$ refers to the sheet conductivity, that is, to the conductance multiplied by channel length over width.

\subsection*{How far the parabola may be used}

Requiring $\frac7{40}(B/B_\varphi)^2\le0.01$ gives $B\le0.239\,B_\varphi=1.71$ mT. The actual shortfall of the full formula at that field is 0.97\% of the parabola, just inside the bound. At larger fields, with $L$ held fixed (all conductivities in $\mu$S):

\begin{center}
\begin{tabular}{cccc}
$B$ (mT) & full HLN & quadratic & with quartic term\\
1.00 & 0.0100 & 0.0100 & 0.0100\\
2.00 & 0.0395 & 0.0400 & 0.0395\\
5.00 & 0.233 & 0.250 & 0.229\\
7.17 & 0.450 & 0.514 & 0.424
\end{tabular}
\end{center}

At $B=B_\varphi$ the parabola is 14\% above the full result and the quartic form 6\% below it, both relative to the full result.

A fit over a range of fields averages this error. Suppose noise-free data are spread evenly from zero to $wB_\varphi$ and fitted by least squares to $C_{\rm fit}B^2$. Then $C_{\rm fit}=\sum B^2\Delta\sigma/\sum B^4$. Inserting the first two terms of the expansion and replacing the sums by integrals,
\[
\frac{C_{\rm fit}}{C}\simeq1-\frac7{40B_\varphi^2}\,\frac{\int_0^{wB_\varphi}B^6dB}{\int_0^{wB_\varphi}B^4dB}
=1-\frac7{40}\cdot\frac57\,w^2=1-\frac{w^2}8 .
\]
Fits to 40 equally spaced points of the full HLN curve give:

\begin{center}
\begin{tabular}{ccc}
$w$ & $C_{\rm fit}$ ($\mu$S/mT$^2$) & inferred $L$ (nm)\\
0.25 & 0.00992 & 151.2\\
0.50 & 0.00971 & 150.4\\
1.00 & 0.00904 & 147.7\\
2.00 & 0.00750 & 141.0
\end{tabular}
\end{center}

The estimate $1-w^2/8$ predicts 0.00992 and 0.00969 for the first two rows. It is too pessimistic for the wider windows, where the two-term expansion no longer suffices. The bias has one sign: too wide a window makes $L$ too short. A workable procedure is to fit, compute $B_\varphi$, and repeat with a narrower window if the data extended beyond about $B_\varphi/2$.

Noise, on the other hand, argues for a wider window. At 1 mT the signal is 0.010 $\mu$S, which for a sheet conductivity of 320 $\mu$S (estimated below) is a relative change of $3\times10^{-5}$. If the narrow window is too noisy, fit the full digamma expression instead.

\subsection*{The opposite limit, and the valley prefactor}

For $B\gg B_\varphi$, $x\to0$ and $\psi(\frac12+x)\to\psi(\frac12)=-1.96$, so
\[
\Delta\sigma\simeq G_0\left[\ln\frac{B}{B_\varphi}-1.96\right].
\]
Closed paths that extend over more than the magnetic length have now lost their interference, and the remaining field dependence is logarithmic. This regime also needs $B$ well below the elastic field $B_{\rm e}=\hbar/(2el^2)$, above which the loops that still contribute are no larger than the mean free path, so that the motion along them is not diffusive.

The two limits carry different information. If the formula is multiplied by a valley prefactor $\alpha$, the logarithmic slope gives $\alpha G_0$ by itself, whereas the parabola gives only the product $\alpha L^4$. The slope approaches this limit slowly, however: it is 64\% of $\alpha G_0$ at $10B_\varphi$ and 79\% at $20B_\varphi$. The layer estimated below has $B_{\rm e}\approx42B_\varphi$, so it offers no clean logarithmic range from which to read $\alpha$. For the same $C$, $\alpha=2$ (two valleys that do not exchange electrons) would mean $L=127$ nm. The curvature alone cannot tell the two cases apart. In InP the electrons occupy the single $\Gamma$ valley, so $\alpha=1$ is the natural choice.

\subsection*{What an actual InP layer changes}

To size the neglected effects I take rough typical values: density $10^{12}\ \mathrm{cm^{-2}}$, mobility $\mu=2000\ \mathrm{cm^2/Vs}$, mass $0.08\,m_e$, temperature 10 K and an effective confining field of 0.13 MV/cm (the field at the interface itself is at least $en/\epsilon=0.145$ MV/cm for a dielectric constant of 12.5, plus the part due to depletion charge, and it weakens across the layer). They give a sheet conductivity $\sigma_0=320\ \mu$S and $l=33$ nm, hence $B_{\rm e}=302$ mT. Replace them by your own values. Consider spin-orbit coupling first. With a Rashba coefficient of 0.26 meV nm and a Dresselhaus coefficient of 10 eV\,\AA$^3$, both rough, the three spin-relaxation rates $1/\tau_i$ correspond to fields $B_i=\hbar/(4eD\tau_i)=0.05$, $0.40$ and $0.45$ mT (for an rms wave number of $0.25\ \mathrm{nm^{-1}}$ normal to the layer). The rate model behind the general HLN formula then reads
\[
C=\frac{G_0}{24}\left[\frac12\sum_{i=1}^3\frac1{(B_\varphi+B_i)^2}-\frac1{2B_\varphi^2}\right]
\simeq\frac{G_0}{24B_\varphi^2}\left[1-\frac{\sum_iB_i}{B_\varphi}\right].
\]
To first order this model lowers the curvature at fixed $L$ by $0.90/7.17\approx13\%$ and raises the inferred $L$ to 157 nm. That is far too much here, because the model omits the correlation between an electron's displacement and its spin rotation. For spin-orbit terms linear in the wave vector the rotation follows the displacement, so it nearly cancels around a closed loop. With the correlation kept, the same coefficients lower $C$ by only about 1\%, mostly through the cubic part of the Dresselhaus term, and shift $L$ by about 0.3\%.

The effect grows with $L$, since $B_\varphi\propto L^{-2}$ while the $B_i$ stay fixed. With the correlation kept, $C$ is lowered by about 5\% at $L=303$ nm and by about 25\% at 606 nm (the last figure is sensitive to the inputs: a normal wave number of $0.20$ instead of $0.25\ \mathrm{nm^{-1}}$ makes it about 15\%, and $0.30\ \mathrm{nm^{-1}}$ about 70\%). The neglect of spin-orbit coupling therefore becomes worse on cooling, if $L$ grows. For $B_i\gg B_\varphi$ only the last term of the rate formula survives and the curvature is negative. A conductivity that falls on both sides of a maximum at zero field is thus a sign that the formula in your question does not apply.

Other effects, for the same parameters, are:
\begin{itemize}
\item The finite mean free path is the largest correction estimated here. Diffusion theory replaces a chain of straight flights by a smooth random walk, and the error in $C$ is of first order in $B_\varphi/B_{\rm e}=l^2/(2L^2)=0.024$, with a coefficient between 9 and 10 for $l\ll L$; higher orders make the total smaller than this product here. Summing over straight flights with isotropic scattering lowers $C$ by about 17\% at fixed $L$, so the $L$ that reproduces your $C$ rises to about 158 nm. Merely cutting off the diffusive formula at $B_{\rm e}$ misses this and gives a shift of only 0.02 nm.
\item The classical Drude form $\sigma_0/(1+\mu^2B^2)$ adds a curvature $-\sigma_0\mu^2$, which is 0.13\% of $C$ in magnitude.
\item The next order in the disorder expansion has relative size $G_0/\sigma_0=0.04$, up to a numerical factor not computed here. A 4\% change of prefactor would move $L$ by 1\%.
\item The thermal energy, 0.86 meV, is small against the Fermi energy of 30 meV. A triangular-well estimate with 0.13 MV/cm puts the second subband 76 meV above the first, but this overstates the gap: the second subband lies beyond most of the electron charge and feels mainly the field of the depletion charge. A self-consistent Schr\"odinger-Poisson solution (hard wall, dielectric constant 12.5) gives gaps of 25--27 meV for a depletion charge of $10^{10}\ \mathrm{cm^{-2}}$, 30--34 meV for $10^{11}$ and 47--51 meV for $3\times10^{11}$, the lower value without and the higher with local-density exchange and correlation. Only one subband is occupied if the depletion charge is well above $10^{11}\ \mathrm{cm^{-2}}$; at $10^{10}$, 6--9\% of the electrons sit in the second subband and the single-subband estimates above are less reliable.
\end{itemize}

The HLN formula thus gives $L\approx152$ nm. With these rough inputs the true length is more likely a few per cent larger, mainly because $l$ is not very small compared with $L$. The numerical output below lists the values with more digits. Its lines for the elastic cutoff and for spin relaxation belong to the two simple models, not to the better estimates given here.

\section*{Computed values}
\begin{verbatim}
GIVEN AND RECOVERED
Given quadratic coefficient C = 0.010 uS/mT^2
G0 = e^2/(2 pi^2 hbar) = 12.331 uS
Phase-coherence length L = 151.5 nm
Same length in atomic units = 2863 bohr
Phase field Bphi = 7.17 mT
L if C is 10 percent larger = 155.2 nm
L if valley prefactor were 2 = 127.4 nm
Field where quartic term is 1 percent = 1.71 mT
True shortfall of parabola there = 0.972 percent
FIELD (mT): full HLN, quadratic, quadratic+quartic (uS)
1.00: 0.00997, 0.01000, 0.00997
2.00: 0.03948, 0.04000, 0.03946
5.00: 0.23252, 0.25000, 0.22871
7.17: 0.44998, 0.51381, 0.42389
PARABOLA FITTED THROUGH ORIGIN, 40 EQUAL FIELD STEPS
Up to 0.25 Bphi: C = 0.00992 uS/mT^2, L = 151.2 nm
Up to 0.50 Bphi: C = 0.00971 uS/mT^2, L = 150.4 nm
Up to 1.00 Bphi: C = 0.00904 uS/mT^2, L = 147.7 nm
Up to 2.00 Bphi: C = 0.00750 uS/mT^2, L = 141.0 nm
ROUGH InP INPUTS
Density = 1.0e+12 cm^-2; mobility = 2000 cm^2/Vs
Mass = 0.08 m_e; temperature = 10 K; g = 1.3
Surface field = 0.13 MV/cm; normal k = 0.25 nm^-1
Rashba = 0.26 meV nm
Dresselhaus = 10 eV A^3
SIZES OF NEGLECTED EFFECTS
Sheet conductivity = 320 uS
Mean free path = 33.0 nm; kF*l = 8.3
Elastic field = 302 mT
L with elastic cutoff = 151.54 nm (without: 151.51 nm)
Spin-relaxation fields = 0.049, 0.402, 0.452 mT
L with spin relaxation, rate model = 156.6 nm
Drude curvature / C = 1.3e-03
Next-order size G0/sigma0 = 0.038
Zeeman energy at Bphi / kT = 6.3e-04
Fermi energy = 29.9 meV; kT = 0.86 meV
Triangular-well subband gap = 76 meV
TEST DEVIATIONS
Lattice trace against F, largest relative = 4.8e-06
Recovery of known lengths, largest relative = 1.8e-05
Computed x^-2 coefficient = 0.0416667; 1/24 = 0.0416667
Computed x^-4 coefficient = -0.0072913; -7/960 = -0.0072917
\end{verbatim}
